# Vibronic absorption from the excited-state gradient, and where mode mixing breaks it: a program that tests the result

```python
"""Vibronic absorption from an excited-state gradient (vertical-gradient model).

Result under test: with equal ground and excited Hessians, the slopes f_i of the
excitation energy along mass-weighted normal modes give S_i = f_i^2/(2 w_i^3) and
C(t) = exp(i*lam*t + sum_i S_i*(exp(-i*w_i*t)-1)), lam = sum_i S_i*w_i,
where energies are counted from the vertical excitation energy and hbar = 1.
A full excited Hessian K = diag(w^2) + dK adds frequency changes and mode mixing.
Molecule: ethylene, RHF ground state, G0W0 + static Bethe-Salpeter (Tamm-Dancoff).
Slopes are totally symmetric, so three symmetry coordinates carry all of them.
All internal quantities are in atomic units.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.sparse import identity, kron, csr_matrix, diags
from pyscf import gto, scf, ao2mo, tdscf, lib

lib.num_threads(1)
pc = const.physical_constants
EV = pc["Hartree energy in eV"][0]
CM = pc["hartree-inverse meter relationship"][0] / 100
ANG = pc["Bohr radius"][0] * 1e10
FS = pc["atomic unit of time"][0] * 1e15
AMU = const.atomic_mass / const.m_e
NOCC = 8
SYMBOLS = ["C", "C", "H", "H", "H", "H"]


# ---------------------------------------------------------------- electrons
def ground_state(x, dm0=None):
    xyz = np.asarray(x).reshape(-1, 3)
    mol = gto.M(atom=[(s, tuple(r)) for s, r in zip(SYMBOLS, xyz)],
                unit="Bohr", basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def ground_gradient(mf):
    return np.asarray(mf.nuc_grad_method().kernel()).ravel()


def orbital_integrals(mf):
    """Orbital energies, all (pq|rs), bare gaps D, (ia|jb), (pq|jb)."""
    e = mf.mo_energy
    n = len(e)
    eri = ao2mo.kernel(mf.mol.intor("int2e", aosym="s8"), mf.mo_coeff)
    eri = ao2mo.restore(1, eri, n)
    gaps = (e[None, NOCC:] - e[:NOCC, None]).ravel()
    nov = len(gaps)
    k = eri[:NOCC, NOCC:, :NOCC, NOCC:].reshape(nov, nov)
    pair = eri[:, :, :NOCC, NOCC:].reshape(n, n, nov)
    return e, eri, gaps, k, pair


def screening_modes(gaps, k):
    """Random-phase excitation energies and transition vectors X+Y."""
    root = np.sqrt(gaps)
    w2, z = eigh(root[:, None] * (np.diag(gaps) + 4 * k) * root[None, :])
    w = np.sqrt(w2)
    return w, root[:, None] * z / np.sqrt(w)


def self_energy(p, energy, e, pair, w, xy):
    """Correlation self-energy of orbital p and its energy derivative."""
    amp2 = (pair[p] @ xy) ** 2
    side = np.where(np.arange(len(e)) < NOCC, -1.0, 1.0)
    denom = energy - e[:, None] - side[:, None] * w[None, :]
    return 2 * np.sum(amp2 / denom), -2 * np.sum(amp2 / denom ** 2)


def exciton_matrix(e, eri, gaps, k, pair, chi=None, scissor=0.0):
    nv = len(e) - NOCC
    w = eri[:NOCC, :NOCC, NOCC:, NOCC:].copy()
    if chi is not None:
        left = pair[:NOCC, :NOCC].reshape(NOCC * NOCC, -1)
        right = pair[NOCC:, NOCC:].reshape(nv * nv, -1)
        w += (left @ chi @ right.T).reshape(NOCC, NOCC, nv, nv)
    w = w.transpose(0, 2, 1, 3).reshape(len(gaps), len(gaps))
    return np.diag(gaps + scissor) + 2 * k - w


def bse(mf):
    """Energy, vector and orbital corrections of the HOMO->LUMO exciton."""
    e, eri, gaps, k, pair = orbital_integrals(mf)
    w, xy = screening_modes(gaps, k)
    shift = []
    for p in (NOCC - 1, NOCC):
        s, ds = self_energy(p, e[p], e, pair, w, xy)
        shift.append(s / (1 - ds))
    chi = -4 * np.linalg.inv(np.diag(gaps) + 4 * k)
    a = exciton_matrix(e, eri, gaps, k, pair, chi, shift[1] - shift[0])
    val, vec = eigh(a)
    home = (NOCC - 1) * (len(e) - NOCC)
    best = np.argmax(vec[home] ** 2)
    return val[best], vec[:, best], vec[home, best] ** 2, shift


# ---------------------------------------------------------------- vibrations
def gaussian_correlation(w, k, f, times):
    """<0|exp(-iHt)|0> for any quadratic excited surface (full Hessian k)."""
    d = len(w)
    offset = -0.5 * w.sum()

    def rhs(t, y):
        b2 = y[:d * d].reshape(d, d)
        b1 = y[d * d:-1]
        out = np.empty_like(y)
        out[:d * d] = (1j * (k - b2 @ b2)).ravel()
        out[d * d:-1] = -1j * (b2 @ b1 + f)
        out[-1] = -1j * (0.5 * b2.trace() - 0.5 * b1 @ b1 + offset)
        return out

    y0 = np.concatenate([np.diag(w).ravel(), np.zeros(d + 1)]).astype(complex)
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="DOP853", t_eval=times,
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    y = sol.y.T
    m = y[:, :d * d].reshape(-1, d, d) + np.diag(w)
    b1 = y[:, d * d:-1]
    expo = 0.5 * np.sum(b1 * np.linalg.solve(m, b1[:, :, None])[:, :, 0], axis=1)
    # eigenvalues have positive real part, so principal roots are continuous
    pref = np.prod(np.sqrt(2 * w)[None, :] / np.sqrt(np.linalg.eigvals(m)), axis=1)
    return pref * np.exp(expo + y[:, -1])


def generating_function(w, s, times):
    phase = np.exp(-1j * np.outer(times, w)) - 1
    return np.exp(1j * (s @ w) * times + phase @ s)


def spectrum(times, corr, sigma, energies):
    weight = np.full(len(times), times[1] - times[0])
    weight[0] *= 0.5
    signal = corr * np.exp(-0.5 * (sigma * times) ** 2) * weight
    return (np.exp(1j * np.outer(energies, times)) @ signal).real / np.pi


def distance(difference, energies):
    return 0.5 * np.sum(np.abs(difference)) * (energies[1] - energies[0])


def oscillator_hamiltonian(w, f, dk, levels):
    """Excited Hamiltonian in the product basis of ground oscillators."""
    def embed(op, i):
        out = identity(1, format="csr")
        for j, n in enumerate(levels):
            out = kron(out, op if j == i else identity(n), format="csr")
        return out
    q, h = [], 0
    for i, n in enumerate(levels):
        up = np.sqrt(np.arange(1, n))
        q.append(embed(diags([up, up], [-1, 1]) / np.sqrt(2 * w[i]), i))
        h = h + w[i] * embed(diags([np.arange(n, dtype=float)], [0]), i)
        h = h + f[i] * q[i]
    for i in range(len(w)):
        for j in range(len(w)):
            if dk[i, j] != 0:
                h = h + 0.5 * dk[i, j] * (q[i] @ q[j])
    return csr_matrix(h)


def lanczos_correlation(h, start, times, steps=300):
    """<start|exp(-iht)|start> from the Krylov space of start."""
    alpha, beta = [], []
    old, v, b = np.zeros_like(start), start, 0.0
    for _ in range(steps):
        r = h @ v - b * old
        alpha.append(v @ r)
        r = r - alpha[-1] * v
        b = np.linalg.norm(r)
        beta.append(b)
        old, v = v, r / b
    val, vec = eigh_tridiagonal(np.array(alpha), np.array(beta[:-1]))
    return np.exp(-1j * np.outer(times, val)) @ vec[0] ** 2


# ------------------------------------------------ ground minimum of ethylene
sym = np.zeros((3, 18))          # C along x, H along x, H along y
sym[0, [0, 3]] = 1, -1
sym[1, [6, 9, 12, 15]] = 1, 1, -1, -1
sym[2, [7, 10, 13, 16]] = 1, -1, 1, -1
par = np.array([1.247, 2.320, 1.723])
mf0 = ground_state(par @ sym)
dm = mf0.make_rdm1()
g0 = sym @ ground_gradient(mf0)
jac = np.zeros((3, 3))
for i in range(3):
    trial = par.copy()
    trial[i] += 0.01
    jac[:, i] = (sym @ ground_gradient(ground_state(trial @ sym, dm)) - g0) / 0.01
for _ in range(6):
    par = par - np.linalg.solve(jac, g0)
    mf0 = ground_state(par @ sym, dm)
    full_gradient = ground_gradient(mf0)
    g0 = sym @ full_gradient
    if np.abs(g0).max() < 5e-6:
        break
assert np.abs(full_gradient).max() < 1e-5
x0 = par @ sym
dm = mf0.make_rdm1()
exc0, vec0, weight0, qp = bse(mf0)

# electronic tests: bare-interaction limit and self-energy by quadrature
e, eri, gaps, k, pair = orbital_integrals(mf0)
td = tdscf.rhf.TDA(mf0)
td.nstates = 5
td.kernel()
cis = eigh(exciton_matrix(e, eri, gaps, k, pair), eigvals_only=True)[0]
assert abs(cis - np.min(td.e)) < 1e-5
w_rpa, xy = screening_modes(gaps, k)
mid = 0.5 * (e[NOCC - 1] + e[NOCC])
node, wt = np.polynomial.legendre.leggauss(60)
total = 0.0
for t, a in zip(node, wt):
    u = (1 + t) / (1 - t)
    chi_u = -np.linalg.inv(np.diag((gaps ** 2 + u ** 2) / (4 * gaps)) + k)
    wc = np.sum((pair[NOCC - 1] @ chi_u) * pair[NOCC - 1], axis=1)
    kernel = np.sum(wc * (mid - e) / ((mid - e) ** 2 + u * u))
    total -= a * 2 / (1 - t) ** 2 * kernel / np.pi
assert abs(total - self_energy(NOCC - 1, mid, e, pair, w_rpa, xy)[0]) < 1e-5
dip_ao = mf0.mol.intor("int1e_r")
co, cv = mf0.mo_coeff[:, :NOCC], mf0.mo_coeff[:, NOCC:]
dip = np.array([np.sqrt(2) * np.sum((co.T @ d @ cv).ravel() * vec0) for d in dip_ao])
strength = 2 / 3 * exc0 * dip @ dip
assert strength > 0.05           # dipole allowed, so the Condon term exists

# ------------------- slopes, ground Hessian and modes, symmetric coordinates
unit = sym / np.linalg.norm(sym, axis=1)[:, None]
mass = mf0.mol.atom_mass_list(isotope_avg=True) * AMU
root_m = np.sqrt(np.array([mass[0], mass[2], mass[2]]))
step = 0.02
hess = np.zeros((3, 3))
slope_sym = np.zeros(3)
for c in range(3):
    for sign in (1, -1):
        mf = ground_state(x0 + sign * step * unit[c], dm)
        hess[c] += sign * (unit @ ground_gradient(mf)) / (2 * step)
        slope_sym[c] += sign * bse(mf)[0] / (2 * step)
slope = slope_sym @ unit         # Cartesian gradient of the excitation energy
general = np.zeros(18)           # two atoms moved in a direction of no symmetry
general[0:3] = 1.0, -0.5, 0.3
general[6:9] = 0.5, 1.0, 0.7
measured = (bse(ground_state(x0 + 0.01 * general, dm))[0]
            - bse(ground_state(x0 - 0.01 * general, dm))[0]) / 0.02
assert abs(measured - slope @ general) < 3e-4
hm = hess / np.outer(root_m, root_m)
w2, L = eigh(0.5 * (hm + hm.T))
assert w2.min() > 0
w = np.sqrt(w2)
mw_slope = slope_sym / root_m
f = L.T @ mw_slope
s = f ** 2 / (2 * w ** 3)
lam = s @ w

# --------------------------- curvature of the excitation energy along modes
dq = 0.2


def exc_at(q):
    """Excitation energy at dimensionless normal coordinates q."""
    x = x0 + ((L @ (np.asarray(q) / np.sqrt(w))) / root_m) @ unit
    return bse(ground_state(x, dm))[0]


axis = dq * np.eye(3)
plus = np.array([exc_at(a) for a in axis])
minus = np.array([exc_at(-a) for a in axis])
curv = np.diag((plus + minus - 2 * exc0) / dq ** 2)
for i in range(3):
    for j in range(i):
        both = exc_at(axis[i] + axis[j]) + exc_at(-axis[i] - axis[j])
        curv[i, j] = curv[j, i] = (both - plus[i] - minus[i] - plus[j] - minus[j]
                                   + 2 * exc0) / (2 * dq ** 2)
along = (plus - minus) / (2 * dq)
assert np.abs(along - f / np.sqrt(w)).max() < 0.02 * np.abs(along).max()
dk = curv * np.sqrt(np.outer(w, w))
k_exc = np.diag(w ** 2) + dk
k_val, k_vec = eigh(k_exc)
w_exc = np.sign(k_val) * np.sqrt(np.abs(k_val))

# torsion: the only coordinate of its symmetry; energies are even in it
twist = np.zeros(18)
twist[[8, 11, 14, 17]] = 0.5, -0.5, -0.5, 0.5
turn = 0.08
mf = ground_state(x0 + turn * twist, dm)
tor_ground = (twist @ ground_gradient(mf)) / turn / mass[2]
tor_k = tor_ground + 2 * (bse(mf)[0] - exc0) / turn ** 2 / mass[2]
assert tor_ground > 0
tor_exc = np.sign(tor_k) * np.sqrt(abs(tor_k))

# ------------------- correlation functions against an explicit basis
levels = [10 + int(8 * a + 5 * np.sqrt(a)) for a in s]
short = np.linspace(0, 12 / FS, 7)
start = np.zeros(int(np.prod(levels)))
start[0] = 1
h_slope = oscillator_hamiltonian(w, f, np.zeros((3, 3)), levels)
h_full = oscillator_hamiltonian(w, f, dk, levels)
errors = [np.abs(lanczos_correlation(h_slope, start, short)
                 - generating_function(w, s, short)).max(),
          np.abs(lanczos_correlation(h_full, start, short)
                 - gaussian_correlation(w, k_exc, f, short)).max()]
assert errors[0] < 1e-6 and errors[1] < 1e-4
hv = h_full @ start
mean = 0.25 * np.sum(np.diag(dk) / w)
var_slope = np.sum(s * w ** 2)
var_full = var_slope + np.sum(dk ** 2 / np.outer(w, w)) / 8
assert abs(hv[0] - mean) < 1e-9
assert abs(hv @ hv - hv[0] ** 2 - var_full) < 1e-9

# thermal generating function for one mode (frequency 1, temperature 1)
nb, s1 = 80, 0.8
num = np.arange(nb)
up = np.diag(np.sqrt(num[1:]), 1)
ev, u = eigh(np.diag(num.astype(float)) + np.sqrt(s1) * (up + up.T))
rho = np.exp(-num.astype(float))
rho /= rho.sum()
nbar = 1 / (np.e - 1)
for t in (0.7, 2.0, 4.5):
    trace = np.sum(rho * np.exp(1j * num * t) * ((u ** 2) @ np.exp(-1j * ev * t)))
    law = np.exp(1j * s1 * t + s1 * ((nbar + 1) * (np.exp(-1j * t) - 1)
                                     + nbar * (np.exp(1j * t) - 1)))
    assert abs(trace - law) < 1e-8

# ---------------------------------------------------- ethylene spectra
sigma = 0.05 / EV
times = np.arange(0, 7 / sigma, 8.0)
span = 8 * np.sqrt(var_full)
energies = np.arange(-span, span, sigma / 6)
a_slope = spectrum(times, generating_function(w, s, times), sigma, energies)
a_diag = spectrum(times, gaussian_correlation(w, np.diag(np.diag(k_exc)), f, times),
                  sigma, energies)
a_full = spectrum(times, gaussian_correlation(w, k_exc, f, times), sigma, energies)
pos, wgt = np.array([-lam]), np.array([1.0])
for wi, si, n in zip(w, s, levels):
    p = np.exp(-si) * np.cumprod(np.r_[1.0, si / np.arange(1, n)])
    pos = (pos[:, None] + wi * np.arange(n)).ravel()
    wgt = (wgt[:, None] * p).ravel()
keep = wgt > 1e-9
sticks = np.zeros_like(energies)
for p0, a0 in zip(pos[keep], wgt[keep]):
    sticks += a0 * np.exp(-0.5 * ((energies - p0) / sigma) ** 2)
sticks /= sigma * np.sqrt(2 * np.pi)
assert np.abs(sticks - a_slope).max() < 1e-5 * a_slope.max()
de = energies[1] - energies[0]
for a in (a_slope, a_diag, a_full):
    assert abs(a.sum() * de - 1) < 5e-3

# ------------------ round-parameter model: off-diagonal curvature only
model = []
for gap, width in ((0, 30), (200, 30), (800, 30), (0, 300)):
    wm = np.array([1500.0, 1500.0 + gap]) / CM
    sm = np.array([1.0, 0.0])
    fm = np.sqrt(2 * sm * wm ** 3)
    km = np.diag(wm ** 2)
    km[0, 1] = km[1, 0] = 2 * (80 / CM) * np.sqrt(wm[0] * wm[1])
    sg = width / CM
    tm = np.arange(0, 6 / sg, 20.0)
    em = np.arange(-1500 - 6 * width, 10500 + 6 * width, 10.0) / CM
    change = generating_function(wm, sm, tm) - gaussian_correlation(wm, km, fm, tm)
    angle = 0.5 * np.degrees(np.arctan2(2 * km[0, 1], km[1, 1] - km[0, 0]))
    model.append((gap, width, angle, distance(spectrum(tm, change, sg, em), em)))
assert model[0][3] > model[1][3] > model[2][3]
assert model[3][3] < 0.3 * model[0][3]


# ---------------------------------------------------------------- output
def row(label, values, fmt, unit_name):
    print(label + ": " + "  ".join(format(v, fmt) for v in values) + " " + unit_name)


r_ch = np.hypot(par[1] - par[0], par[2])
row("C=C and C-H lengths", [2 * par[0] * ANG, r_ch * ANG], ".4f", "angstrom")
row("HF HOMO, LUMO", [e[7] * EV, e[8] * EV], ".3f", "eV")
row("G0W0 shifts HOMO, LUMO", np.array(qp) * EV, ".3f", "eV")
row("vertical BSE energy", [exc0 * EV], ".4f", "eV")
row("HOMO->LUMO weight", [weight0], ".4f", "")
row("oscillator strength", [strength], ".3f", "")
row("Cartesian slopes C x, H x, H y", slope[[0, 6, 7]], ".5f", "hartree/bohr")
row("two-atom slope: measured, predicted", [measured, slope @ general], ".5f",
    "hartree/bohr")
print("symmetry coordinates: C x, H x, H y (mass-weighted, normalized)")
row("slope in them", mw_slope * 1e4, ".4f", "1e-4 a.u.")
for i in range(3):
    row(f"mode {i+1} components", L[:, i], ".4f", "")
row("ground frequencies, modes 1-3", w * CM, ".1f", "cm^-1")
row("projected slopes f", f * 1e4, ".4f", "1e-4 a.u.")
row("Huang-Rhys factors S", s, ".4f", "")
row("relaxation energies S*w", s * w * EV, ".4f", "eV")
row("sum of S, weight of 0-0 line", [s.sum(), np.exp(-s.sum())], ".4f", "")
row("total relaxation energy", [lam * EV], ".4f", "eV")
row("0-0 energy, slopes only", [(exc0 - lam) * EV], ".4f", "eV")
row("diagonal dK/(2w), modes 1-3", np.diag(curv) / 2 * CM, ".1f", "cm^-1")
row("couplings g12, g13, g23", np.array([curv[0, 1], curv[0, 2], curv[1, 2]]) / 2 * CM,
    ".1f", "cm^-1")
row("excited frequencies (minus=imaginary)", w_exc * CM, ".1f", "cm^-1")
for i in range(3):
    row(f"excited mode {i+1} in ground modes", k_vec[:, i], ".4f", "")
if k_val.min() > 0:
    lam_full = 0.5 * f @ np.linalg.solve(k_exc, f)
    zero_full = exc0 - lam_full + 0.5 * (w_exc.sum() - w.sum())
    row("relaxation energy, full Hessian", [lam_full * EV], ".4f", "eV")
    row("0-0 energy, full Hessian", [zero_full * EV], ".4f", "eV")
row("torsion: ground, excited (minus=imaginary)",
    [np.sqrt(tor_ground) * CM, tor_exc * CM], ".1f", "cm^-1")
row("band mean, slopes and full", [exc0 * EV, (exc0 + mean) * EV], ".4f", "eV")
row("band std dev, slopes and full", np.sqrt([var_slope, var_full]) * EV, ".4f", "eV")
row("Gaussian broadening sigma", [sigma * EV], ".3f", "eV")
row("highest peak: slopes, diagonal, full",
    [(exc0 + energies[np.argmax(a)]) * EV for a in (a_slope, a_diag, a_full)], ".3f", "eV")
row("spectral distance slopes-full", [distance(a_slope - a_full, energies)], ".4f", "")
row("spectral distance diagonal-full", [distance(a_diag - a_full, energies)], ".4f", "")
row("basis check errors, slopes and full", errors, ".1e", "")
print("two-mode model: w1=1500, g=80 cm^-1, S1=1, S2=0")
for gap, width, angle, dist in model:
    print(f"gap {gap}, sigma {width} cm^-1: angle {angle:.1f} deg, distance {dist:.4f}")
print("finished without a failed check")
```

Output:

```
C=C and C-H lengths: 1.3220  1.0740 angstrom
HF HOMO, LUMO: -10.193  4.824 eV
G0W0 shifts HOMO, LUMO: 0.012  -0.464 eV
vertical BSE energy: 9.8131 eV
HOMO->LUMO weight: 0.9484 
oscillator strength: 0.721 
Cartesian slopes C x, H x, H y: -0.17936  -0.00023  0.00065 hartree/bohr
two-atom slope: measured, predicted: -0.17877  -0.17882 hartree/bohr
symmetry coordinates: C x, H x, H y (mass-weighted, normalized)
slope in them: -17.1423  -0.1075  0.3033 1e-4 a.u.
mode 1 components: -0.4679  -0.8162  0.3389 
mode 2 components: 0.8414  -0.2940  0.4535 
mode 3 components: 0.2705  -0.4973  -0.8243 
ground frequencies, modes 1-3: 1512.8  1846.4  3337.6 cm^-1
projected slopes f: 8.2115  -14.2540  -4.8328 1e-4 a.u.
Huang-Rhys factors S: 1.0296  1.7062  0.0332 
relaxation energies S*w: 0.1931  0.3906  0.0137 eV
sum of S, weight of 0-0 line: 2.7690  0.0627 
total relaxation energy: 0.5974 eV
0-0 energy, slopes only: 9.2157 eV
diagonal dK/(2w), modes 1-3: 45.5  35.7  7.4 cm^-1
couplings g12, g13, g23: -71.7  -6.1  27.9 cm^-1
excited frequencies (minus=imaginary): 1541.7  1894.1  3345.3 cm^-1
excited mode 1 in ground modes: 0.9794  0.2018  -0.0001 
excited mode 2 in ground modes: 0.2017  -0.9793  0.0186 
excited mode 3 in ground modes: -0.0036  0.0182  0.9998 
relaxation energy, full Hessian: 0.5293 eV
0-0 energy, full Hessian: 9.2891 eV
torsion: ground, excited (minus=imaginary): 1157.8  -3473.3 cm^-1
band mean, slopes and full: 9.8131  9.8186 eV
band std dev, slopes and full: 0.3624  0.3625 eV
Gaussian broadening sigma: 0.050 eV
highest peak: slopes, diagonal, full: 9.646  9.688  9.746 eV
spectral distance slopes-full: 0.3313 
spectral distance diagonal-full: 0.2697 
basis check errors, slopes and full: 4.7e-14  6.7e-10 
two-mode model: w1=1500, g=80 cm^-1, S1=1, S2=0
gap 0, sigma 30 cm^-1: angle 45.0 deg, distance 0.5274
gap 200, sigma 30 cm^-1: angle 19.3 deg, distance 0.5247
gap 800, sigma 30 cm^-1: angle 5.5 deg, distance 0.2902
gap 0, sigma 300 cm^-1: angle 45.0 deg, distance 0.0442
finished without a failed check
```
